\section*{Tilt of a strong-DMI Néel wall in a transverse field}

\section{The decision and the model}

A calculation that turns the tilt of a domain wall into a wall energy, and then into a Dzyaloshinskii--Moriya (DMI) strength, must choose a relation between tilt and field. The simplest choice sets the sine of the tilt equal to the Zeeman energy over the wall energy. This rule follows from a rigid-wall model. In a track with free edges, however, the same DMI that fixes the wall moment also twists the magnetization at the edges, which changes the tilt at first order in the field. Both results are needed to decide whether the simple rule will do.

The track lies along $x$, with width $w$ and thickness $t$. An up domain on the left meets a down domain on the right. The wall normal points from up to down,
\begin{equation}
\mathbf n=(\cos\chi,\sin\chi),\qquad -\pi/2<\chi<\pi/2,
\end{equation}
so $\chi$ is also the angle between the wall line and the transverse direction $y$. A field $B$, given as a flux density, acts along $+y$. With $\mathbf m$ the unit magnetization, uniform through the thickness, the energy density is
\begin{equation}
\begin{split}
e={}&A|\nabla\mathbf m|^2+K(1-m_z^2)-M_sB\,m_y\\
&-D\left[m_z\nabla\!\cdot\!\mathbf m-(\mathbf m\cdot\nabla)m_z\right].
\end{split}
\label{density}
\end{equation}
Here $A$ is the exchange stiffness, $M_s$ the saturation magnetization and $D>0$ the interfacial DMI strength. The effective anisotropy $K>0$ already contains the local part of the film's demagnetizing energy. Define
\begin{equation}
\begin{gathered}
\Delta=\sqrt{A/K},\quad \sigma_B=4\sqrt{AK},\quad P=\pi D,\\
\sigma_0=\sigma_B-P,\quad Z=\pi\Delta M_sB .
\end{gathered}
\end{equation}

\paragraph{Theorem 1 (rigid wall).} Assume that the wall is straight, that $w\gg\Delta$, that the wall keeps its zero-field profile with its moment along $+\mathbf n$, and that the energy of the domains and track edges does not depend on $\chi$. If $\sigma_0>0$ and $|Z|<\sigma_0$, the energy has one minimum, at
\begin{equation}
\sin\chi=\frac{Z}{\sigma_0}.
\label{rigid}
\end{equation}
If $Z\ge\sigma_0$, no tilt below $90^\circ$ is stable.

\section{Proof of the rigid rule}

\paragraph{Lemma 1 (wall energy and moment).} At $B=0$ the wall energy per area is $\sigma_0$, and the integral of $m_n$ across the wall is $\pi\Delta$.

\emph{Proof.} Let $\xi$ be the coordinate along $\mathbf n$, and write $m_n=\sin\theta$, $m_z=\cos\theta$, with $\theta$ running from $0$ (up) to $\pi$ (down). The DMI bracket becomes
\begin{equation}
m_zm_n'-m_nm_z'=(\cos^2\theta+\sin^2\theta)\,\theta'=\theta'.
\end{equation}
Completing a square in the energy density gives
\begin{equation}
\begin{split}
A\theta'^2+K\sin^2\theta-D\theta'
={}&\bigl(\sqrt A\,\theta'-\sqrt K\sin\theta\bigr)^2\\
&+2\sqrt{AK}\,\theta'\sin\theta-D\theta'.
\end{split}
\end{equation}
The last two terms integrate to $2\sqrt{AK}\int_0^\pi\sin\theta\,d\theta-\pi D=\sigma_0$, whatever the profile. The square is never negative and vanishes when $\theta'=\sin\theta/\Delta$. This equation has the solution $\tan(\theta/2)=e^{\xi/\Delta}$, or
\begin{equation}
m_n=\operatorname{sech}(\xi/\Delta),\qquad m_z=-\tanh(\xi/\Delta).
\end{equation}
The moment integral follows from $d\xi=\Delta\,d\theta/\sin\theta$:
\begin{equation}
\int m_n\,d\xi=\Delta\int_0^\pi d\theta=\pi\Delta .
\end{equation}
Since (\ref{density}) at $B=0$ is unchanged by rotating space and magnetization together about $z$, $\sigma_0$ does not depend on $\chi$.

\emph{Proof of Theorem 1.} The wall moment has the $y$ component $\sin\chi$ times its length, so the Zeeman energy per wall area is $-Z\sin\chi$. The wall runs along $(-\sin\chi,\cos\chi)$ and must span the width $w$, so its length is $w/\cos\chi$. Energy per area times length gives
\begin{equation}
\frac{E(\chi)}{t}=w\,\frac{\sigma_0-Z\sin\chi}{\cos\chi}.
\label{energy}
\end{equation}
By the quotient rule,
\begin{align}
\frac{1}{wt}\frac{dE}{d\chi}
&=\frac{-Z\cos^2\chi+(\sigma_0-Z\sin\chi)\sin\chi}{\cos^2\chi}\nonumber\\
&=\frac{\sigma_0\sin\chi-Z}{\cos^2\chi}.
\label{torque}
\end{align}
The Zeeman terms combine through $\cos^2\chi+\sin^2\chi=1$. The numerator increases with $\chi$, so for $|Z|<\sigma_0$ it changes sign once, from negative to positive, at (\ref{rigid}). For $Z\ge\sigma_0$ it is negative over the whole open interval, and the energy falls all the way towards $90^\circ$. This proves the theorem.

At the minimum the numerator of (\ref{torque}) vanishes, so only its derivative contributes to the curvature:
\begin{equation}
\frac{E''}{t}=\frac{w\sigma_0}{\cos\chi},\qquad
\frac{E_{\min}}{t}=w\,\frac{\sigma_0-Z^2/\sigma_0}{\sqrt{1-Z^2/\sigma_0^2}}
=w\sqrt{\sigma_0^2-Z^2}.
\label{curvature}
\end{equation}

\paragraph{Remark 1 (meaning and limits).} For small tilt, (\ref{energy}) is $w(\sigma_0-Z\chi+\sigma_0\chi^2/2)$ to second order in small $\chi$ and $Z$. The field supplies a torque, and the cost of extra wall length supplies the stiffness. At fixed $A$, $K$ and $M_s$, stronger DMI lowers $\sigma_0$ and softens the wall. The ratio $Z/\sigma_0$ diverges as $D\to4\sqrt{AK}/\pi$, where the wall energy vanishes and the uniform domains cease to be a safe starting point; at fixed field the rigid tilt already reaches $90^\circ$ at the smaller $D$ where $\sigma_0=Z$. As $D\to0$ the formula stays finite, but nothing then holds the moment along the normal.

\paragraph{Remark 2 (the other wall of a bit).} The density (\ref{density}) is unchanged under $x\to-x$, $m_x\to-m_x$. This operation turns an up--down wall into a down--up wall and leaves the field term alone. The two walls bounding a bit therefore tilt as mirror images: the down domain widens at the top edge by $w\tan\chi$ and narrows at the bottom by the same amount. Straight walls avoid touching only if their centre spacing exceeds $w\tan\chi$. Wall thickness and wall interaction require more room.

\section{When the moment can leave the normal}

\paragraph{Proposition 1.} Let the wall moment point at a free angle $\varphi$ from $x$, with the profile and edges still as in Theorem 1. For $Z\ll P$ and small tilt,
\begin{equation}
\sin\chi\simeq\frac{Z}{\sigma_0}\left(1-\frac{Z^2\sigma_B}{2P^2\sigma_0}\right).
\label{free}
\end{equation}

\emph{Proof.} The DMI gain is now $P\cos(\varphi-\chi)$, and the energy per area is
\begin{equation}
f=\sigma_B-P\cos(\varphi-\chi)-Z\sin\varphi .
\end{equation}
The last two terms are minus the projection of the vector $P\mathbf n+Z\hat{\mathbf y}$ on the moment direction. The best direction is along that vector. Write $s=\sin\chi$ and $c=\cos\chi$. The vector has components $P+Zs$ along $\mathbf n$ and $Zc$ along the wall, so
\begin{equation}
\tan(\varphi-\chi)=\frac{Zc}{P+Zs},\qquad
f_{\min}=\sigma_B-\sqrt{P^2+2PZs+Z^2}.
\label{departure}
\end{equation}
Expanding the root to third order in $Z/P$ gives
\begin{equation}
f_{\min}\simeq\sigma_0-Zs-\frac{Z^2c^2}{2P}+\frac{Z^3sc^2}{2P^2}.
\end{equation}
Divide by $c$ for the wall length, differentiate, and multiply by $c^2$:
\begin{equation}
\sigma_0s-Z+\frac{Z^2sc^2}{2P}+\frac{Z^3c^2(c^2-s^2)}{2P^2}=0 .
\end{equation}
Since $s$ is of order $Z$, terms through $Z^3$ are kept by setting $c=1$, $s^2=0$ and $s=Z/\sigma_0$ in the two corrections:
\begin{equation}
\sigma_0s=Z-\frac{Z^3}{2P\sigma_0}-\frac{Z^3}{2P^2}
=Z-\frac{Z^3(P+\sigma_0)}{2P^2\sigma_0}.
\end{equation}
With $P+\sigma_0=\sigma_B$ this is (\ref{free}). The initial slope of tilt against field is unchanged: the rotation angle is of first order in the field, but its effect on the tilt is of third order.

\section{The first-order edge correction}

\paragraph{Lemma 2 (edge twist).} At $B=0$ and $D<2\sqrt{AK}$, an up domain near a free edge carries a moment per edge area $q=M_s\Delta\theta_e$ along the outward normal, where
\begin{equation}
\theta_e=\arcsin\frac{D}{2\sqrt{AK}} .
\end{equation}

\emph{Proof.} Let $\theta$ rise from $0$ in the interior to $\theta_e$ at the edge, turning towards the outward normal. Completing the square as in Lemma 1 gives the least energy for given $\theta_e$,
\begin{equation}
2\sqrt{AK}(1-\cos\theta_e)-D\theta_e .
\end{equation}
Its derivative vanishes at $\sin\theta_e=D/(2\sqrt{AK})$, and its second derivative there, $2\sqrt{AK}\cos\theta_e$, is positive. The profile again obeys $\theta'=\sin\theta/\Delta$, so $M_s\int\sin\theta\,dy=M_s\Delta\theta_e$. In a down domain $\theta$ starts at $\pi$ and increases in the same sense, so the edge moment points inward. The condition on $D$ holds whenever $\sigma_0>0$, because $4/\pi<2$.

\paragraph{Theorem 2 (track with free edges).} In the local model (\ref{density}), with $w\gg\Delta$ and to first order in $B$,
\begin{equation}
\sin\chi=\left[1-\frac2\pi\arcsin\frac{D}{2\sqrt{AK}}\right]\frac{Z}{\sigma_0}.
\label{edge}
\end{equation}

\emph{Proof.} Hold $\chi$ fixed and relax everything else at $B=0$. The first-order energy change is then minus $B$ times the $y$ moment of that state; the field-induced changes of wall and domains enter the energy at second order. The wall contributes $-wZ\tan\chi$, as before.

For the edges, set $\ell=(w/2)\tan\chi$. Since the wall runs along $(-\sin\chi,\cos\chi)$, its top end moves left by $\ell$ and its bottom end right by $\ell$. At the top, a length $\ell$ changes from up, with moment $+q$ along $y$, to down, with $-q$. At the bottom, a length $\ell$ changes from down, with $+q$, to up, with $-q$. Each edge loses $2\ell q$, so the total change of $y$ moment per thickness is
\begin{equation}
-4\ell q=-2wM_s\Delta\theta_e\tan\chi .
\end{equation}
The corresponding energy is $+2wM_sB\Delta\theta_e\tan\chi=wZ(2\theta_e/\pi)\tan\chi$. At $B=0$ the up and down edges have equal energy and their total length is fixed, so they add no other dependence on $\chi$. The regions where wall and edge meet do not grow with $w$ and are dropped. Hence
\begin{equation}
\frac{E}{t}=w\left[\frac{\sigma_0}{\cos\chi}
-Z\left(1-\frac{2\theta_e}{\pi}\right)\tan\chi\right]+\text{const}.
\end{equation}
This is (\ref{energy}) with a reduced $Z$, and the same differentiation gives (\ref{edge}).

\paragraph{Remark 3.} For weak DMI the bracket in (\ref{edge}) is $1-D/(\pi\sqrt{AK})$ to first order in $D$. This does not make the rigid rule accurate at a fixed field, because first order in $B$ requires $Z\ll P$: with $D=0.5$ mJ/m$^2$ and the other values of the worked track below, $Z/P=0.62$ at 50 mT and the relaxed $\sin\chi$ is about 0.78 of $Z/\sigma_0$, against a bracket of 0.94. At the upper limit $D=4\sqrt{AK}/\pi$ it is $1-(2/\pi)\arcsin(2/\pi)$, still above one half because $2/\pi<\sin(\pi/4)$. Near this limit the dropped wall--edge regions must be small against $w\sigma_0$, which shrinks, so a wider track is needed. The correction does not vanish in a wide track: both the edge length exchanged and the wall torque grow in proportion to $w$.

\section{A worked track}

Take the round values $M_s=1.10$ MA/m, $A=16$ pJ/m, $K=0.50$ MJ/m$^3$, $D=2.00$ mJ/m$^2$, $t=0.60$ nm, $w=100$ nm and $B=50$ mT. Then $\Delta=5.657$ nm and
\begin{align}
\sigma_0&=11.314-6.283=5.031\ \mathrm{mJ/m^2},\\
Z&=\pi(5.657\ \mathrm{nm})(1.10\ \mathrm{MA/m})(50\ \mathrm{mT})
=0.977\ \mathrm{mJ/m^2}.
\end{align}
The rigid rule gives $\sin\chi=0.977/5.031=0.194$, or $11.2^\circ$. Its formal limit $Z=\sigma_0$ lies at 257 mT, where $Z/P=0.80$. By (\ref{departure}) the moment returns to the normal as $\chi\to90^\circ$, so a free moment has the same limit. On the way there, however, it leaves the normal by about $18^\circ$ at $Z=0.7\sigma_0$, where the tilt is $39^\circ$ instead of $44^\circ$, and at 257 mT the domains themselves cant to $m_y=M_sB/2K=0.28$. The assumptions of Theorem 1 have therefore failed well before the limit.

At 50 mT, $Z/P=0.16$. Freeing the moment without edge twist turns it $8.4^\circ$ from the normal, yet lowers the tilt only to $10.9^\circ$. This is a loss of 2.4\% in $\sin\chi$, against 2.7\% from (\ref{free}).

The edge twist matters more. Here $\theta_e=\arcsin(2.00/5.657)=0.361$, so the factor is $1-2(0.361)/\pi=0.770$ and
\begin{equation}
\sin\chi=0.770\times0.194=0.150,\qquad \chi=8.6^\circ .
\end{equation}

A two-dimensional relaxation of (\ref{density}) with free edges and 2.08 nm cells provides an independent test. It starts from an untilted wall and prescribes neither the tilt nor the wall moment. On a track 150 nm long it gives $4.24^\circ$ at 25 mT and $8.35^\circ$ at 50 mT. The last digit is not converged: with 2.78 nm cells on a track about 220 nm long, the 50 mT tilt is $8.39^\circ$. Let $r(B)$ be $\sin\chi$ divided by its rigid value. Tilt is odd in $B$, so $r$ is even, and removing its $B^2$ term gives
\begin{equation}
r(0)\simeq\frac{4r(B/2)-r(B)}{3}=0.765 .
\end{equation}
This is 0.7\% below the predicted 0.770. The relaxed edge moment, in units of $M_s\Delta$, is 0.358 against 0.361. That difference would raise the factor slightly, so it does not explain the 0.7\%. The third digit of $r(0)$ is not converged, so the exact size of the gap is uncertain. The gap depends strongly on the width: at $w=50$ nm the mid-track $r(0)$ is only about 0.69, so (\ref{edge}) should not be used for tracks under about ten $\Delta$ wide, and at $w=69$ nm (twelve $\Delta$) the mid-track factor is still about 0.73, 5\% below the formula.

Within the local model, these numbers show what the opening choice costs. If the relaxed tilt of $8.35^\circ$ were read with the rigid rule, at fixed $A$, $K$ and $M_s$, the inferred wall energy would be $5.031/0.748=6.73$ mJ/m$^2$, which is 34\% too high. The inferred DMI would be $(11.314-6.73)/\pi=1.46$ mJ/m$^2$ instead of 2.00. Within the local model (\ref{edge}) is therefore the better relation for such an extraction, provided that the tilt is read at mid-track: at 50 mT it returns $D\approx1.95$ mJ/m$^2$ from the mid-track slope, but about 1.84 from a fit to the whole wall and about 1.7 from the end-to-end tilt; stray fields, discussed below, are not included in this comparison. For the clearance of Remark 2, the rigid tilt gives 20 nm and the relaxed mid-track tilt 15 nm. The relaxed wall bends near the edges, and its two ends are displaced by only about 13 nm in total.

\section{Stray fields, heat and pinning}

\paragraph{Charges of the N\'eel wall.} For a magnetization pattern of wavenumber $k$ along $\xi$, the two film faces carry opposite charges. Their self and mutual energies give the perpendicular demagnetizing factor $(1-e^{-kt})/(kt)\simeq1-kt/2$. The factors along $z$ and $\xi$ sum to one, leaving $kt/2$ for $m_n$. The Fourier transform of the profile is $\pi\Delta\operatorname{sech}(\pi k\Delta/2)$. With $u=\pi k\Delta/2$ and $\int_0^\infty u\operatorname{sech}^2u\,du=\ln2$, the added wall energy is
\begin{equation}
\frac{\mu_0M_s^2}{2}\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,\frac{|k|t}{2}\,
\pi^2\Delta^2\operatorname{sech}^2\frac{\pi k\Delta}{2}
=\frac{\mu_0M_s^2t\ln2}{\pi}.
\end{equation}
For this film it is about 0.20 mJ/m$^2$.

\paragraph{Coupling of the domains.} The term $-kt/2$ for $m_z$ favours a longer wall. In real space, $k$ corresponds to the kernel $(m_z-m_z')^2/(4\pi r^3)$, and an up--down pair has $(m_z-m_z')^2=4$. Counting both orders of each pair, the energy is $-\mu_0M_s^2t^2I/(2\pi)$, with $I$ the integral of $1/r^3$ over up--down pairs. Two rows a distance $v$ apart, with wall offset $g=\pm v\tan\chi$, contribute
\begin{equation}
\int_g^\infty\frac{(u-g)\,du}{(u^2+v^2)^{3/2}}
=\frac{\sqrt{g^2+v^2}-g}{v^2}.
\end{equation}
The odd term cancels between the two signs of $g$, leaving $1/(v\cos\chi)$. The divergence at small $v$ is removed by the wall profile. For $m_z=-\tanh(\xi/\Delta)$ the row integral of $(m_z-m_z')^2$ is $(4\Delta/\cos\chi)(s\coth s-1)$, where $s$ is the separation along the normal in units of $\Delta$. In polar coordinates $(r,\phi)$ for the separation, the radial integral gives a term $-|\cos(\phi-\chi)|\ln|\sin\phi|$, whose angular integral divided by 4 is $1-\chi^2/2$ to second order. This is equivalent to a lower limit $v_0=0.88\,\Delta/\cos\chi$, with $0.88=\pi e^{-\gamma}/2$ and $\gamma$ Euler's constant. Dropping terms of order $\Delta$,
\begin{align}
I&\simeq\frac{2}{\cos\chi}\int_{v_0}^{w}\frac{w-v}{v}\,dv\nonumber\\
&\simeq\frac{2w}{\cos\chi}\left[\ln\frac{w\cos\chi}{0.88\,\Delta}-1\right] .
\end{align}
The second derivative of $I$ at $\chi=0$ is $2w[\ln(w/0.88\Delta)-2]$, so the stiffness per $wt$ falls by $\mu_0M_s^2t[\ln(w/0.88\Delta)-2]/\pi$, here about 0.29 mJ/m$^2$. The logarithm is only 3.0, so the constant matters: a cruder cutoff at $v=\Delta\cos\chi$ would give 0.83 mJ/m$^2$. Together the two leading terms would change the stiffness from 5.03 to about 4.94 mJ/m$^2$. They nearly cancel, and at $w=100$ nm the dropped terms of order $\Delta/w$, such as the charges where the tilted wall meets the edges, are larger than their sum. Evaluating the full demagnetizing energy of the fixed profile in the 100 nm strip, without edge twist, gives a stiffness of about 5.09 mJ/m$^2$, which lowers $\sin\chi$ by about 1\% at fixed torque. The leading terms become accurate only for much wider tracks: at $w=1000$ nm they give a net change of $-0.76$ mJ/m$^2$ against $-0.74$ in full. The stray field also weakens the edge twist: in a uniform domain of this strip the edge moment falls from 0.36 to about 0.31 in units of $M_s\Delta$, which raises the factor in (\ref{edge}) from 0.77 to about 0.80. This changes the torque by about 4\% and is left out of the stiffness estimate, so a precise extraction should include the stray-field energy. The relaxation of the worked track does not contain it. The two estimates above keep the wall straight and should not simply be added: with the full stray field and 2.78 nm cells, the relaxed $\sin\chi$ at 50 mT rises by about 10\% at mid-track and 6\% end to end, of which roughly 3 points are mesh error.

\paragraph{Heat.} Treating the tilt as one harmonic coordinate, equipartition and (\ref{curvature}) give $\langle\delta\chi^2\rangle=k_BT\cos\chi/(wt\sigma_0)$. At 300 K the root-mean-square fluctuation is about $7^\circ$, more than half the rigid tilt. This is the end-to-end tilt; because the wall can bend, a slope fitted over the central 42\% of the width fluctuates by about $10^\circ$. The formulas therefore describe a mean tilt, not each snapshot.

\paragraph{Pinning.} Suppose that moving the wall costs $2M_sB_c$ per unit volume swept, with $B_c$ the depinning field. Rotation about the track centre by $d\chi$ moves the wall at height $y$ by $|y|\,d\chi/\cos^2\chi$. The work per thickness is $M_sB_cw^2d\chi/(2\cos^2\chi)$. Comparing it with (\ref{torque}) shows that a straight wall can rest anywhere within
\begin{equation}
\left|\sin\chi-\frac{Z}{\sigma_0}\right|\le\frac{M_sB_cw}{2\sigma_0}.
\end{equation}
For an assumed $B_c=5$ mT the half-width is 0.055, or 28\% of the rigid $\sin\chi$. A real wall can bend. This half-width then describes the end-to-end tilt, while the middle lags more: without edge twist, a slope fitted over the central 42\% of the width lags by about 0.084 in $\sin\chi$. At fixed material values and thickness, a wider track reduces the thermal spread but enlarges this interval.

\paragraph{Comparison with real tracks.} The chosen values are roughly typical of ultrathin Pt/Co/oxide films, although $K$ and $D$ vary with thickness and interface quality. Real tracks have pinning and rough edges, and the assumed 5 mT alone allows rigid-model tilts from about $8^\circ$ to $14^\circ$. The same pinning around the edge-corrected value allows about $5^\circ$ to $12^\circ$, so a single measured tilt between about $8^\circ$ and $12^\circ$ in such a track could not distinguish the two rules. The slope of tilt against field, averaged over both field signs and many wall positions, is a better quantity to compare, provided that the averaging removes the pinning bias. Averaging over field sign alone does not, because a wall started untilted lags by the same amount for $+B$ and $-B$; in this friction model the mean of the rising and falling branches of a field loop, away from its turning points, does. After each turning point the rigid tilt stays fixed over a field range $B_cw/(\pi\Delta)=28$ mT, so in a $\pm50$ mT loop only $|B|<22$ mT is free of bias. The 5 mT is only an assumed value: for $B_c$ above $2Z/(M_sw)=18$ mT, or 14 mT with the edge factor, the straight-wall interval at 50 mT includes zero tilt. A wall that can bend and starts untilted loses its mid-track tilt earlier, near 12 mT without edge twist, while its ends still move. The numerical output below gives the rigid, free-moment, edge, thermal and pinning values at 50 mT and the relaxation on the 150 nm track with 2.08 nm cells. It does not contain the values for other meshes, lengths, widths, fields or $D$, nor the refined and full stray-field values or those for a wall that bends. Its domain stray-field loss and stray-field change of $\sin\chi$ use the cruder cutoff and overestimate the effect.

\section*{Table of computed values}
\begin{verbatim}
Saturation magnetization Ms: 1.10 MA/m
Exchange stiffness A: 16.0 pJ/m
Effective anisotropy K: 0.50 MJ/m^3
DMI strength D: 2.00 mJ/m^2
Film thickness t: 0.60 nm
Track width w: 100.0 nm
Transverse field B: 50.0 mT
Temperature: 300 K
Wall width parameter Delta: 5.657 nm
Wall energy without DMI, 4 sqrt(AK): 11.314 mJ/m^2
DMI gain pi D: 6.283 mJ/m^2
Wall energy sigma0: 5.031 mJ/m^2
Wall energy by quadrature: 5.031 mJ/m^2
Zeeman energy Z: 0.977 mJ/m^2
Rigid model sin(chi): 0.1943
Rigid model tilt: 11.20 deg
Rigid model tilt by minimization: 11.20 deg
Field where rigid tilt reaches 90 deg: 257.3 mT
Tilt with free wall moment, no edge twist: 10.93 deg
Moment departure from normal: 8.44 deg
Edge moment / (Ms Delta), formula: 0.3614
Edge moment / (Ms Delta), 2D relaxation: 0.3580
Edge-twist factor, formula: 0.7699
Edge-twist factor, 2D extrapolated to B=0: 0.7648
Edge-corrected tilt: 8.60 deg
2D relaxed tilt at half field: 4.24 deg
2D relaxed tilt at full field: 8.35 deg
2D sin(chi) over rigid sin(chi), full field: 0.7476
2D cell size: 2.08 nm
Neel charge energy: 0.196 mJ/m^2
Domain stray-field stiffness loss: 0.834 mJ/m^2
Estimated stray-field change of sin(chi): 14.5 %
Thermal rms tilt, rigid model: 6.65 deg
Assumed depinning field: 5.0 mT
Pinning uncertainty of sin(chi), plus/minus: 0.0547
\end{verbatim}
